Thermopower of a ballistic filament at its first channel threshold

**Problem**

Two large electron reservoirs are joined by a narrow filament in which electrons move without scattering. Confinement across the filament splits the motion into channels. The first opens at energy E₁ and the second at a much higher energy. An electron below E₁ is reflected; an electron above E₁ is transmitted with probability one. The chemical potential μ of the reservoirs coincides with E₁.

(a) Estimate the thermopower S, including its sign and its dependence on temperature, without evaluating an integral.

(b) Calculate S in linear response and compare it with the estimate.

(c) Find how S changes when μ misses the threshold, when electrons can tunnel below it, and when the second channel is within thermal reach. Apply the results to a long GaAs constriction at 4 K.

Conventions and assumptions: e is positive, so an electron has charge −e, and k is Boltzmann's constant. A voltmeter reads differences of electrochemical potential, μ = −eV. The thermopower is defined at zero current by

S = −(V_hot − V_cold)/(T_hot − T_cold) = (μ_hot − μ_cold)/(eΔT),

with ΔT = T_hot − T_cold. The electrons are independent, the whole temperature drop lies across the filament, and phonons carry no electrons along. The statement μ = E₁ is meant at each temperature considered, not merely at T = 0.

**First estimate by scaling**

Let the two reservoirs first have equal chemical potentials. The hot one has more electrons above μ and fewer below it than the cold one. In a conductor that transmits equally on both sides of μ, these two differences drive opposite flows that cancel. Here the filament blocks everything below μ, so only the excess above μ acts, and electrons flow from hot to cold.

The size of this flow follows from units. The Landauer flow is an energy integral of a difference of occupations, divided by Planck's constant h. The energy range that matters is about kT, and the occupations differ by about ΔT/T, so the flow is of order kΔT/h. A difference Δμ = μ_hot − μ_cold drives a flow of order Δμ/h. The two balance when

Δμ ~ −kΔT, hence S ~ −k/e ≈ −86 µV/K.

The sign is negative because μ must be lower on the hot side to stop the flow. The temperature has cancelled, and for a reason deeper than the crude estimate: a sharp step placed at μ contains no energy of its own. With kT as the only energy in the problem, the dimensionless ratio eS/k has nothing to depend on and must be a pure number. Scaling cannot supply that number.

**Exact solution in linear response**

In one channel and for one spin, the states in an interval dq of wave number q number dq/(2π) per unit length, and they move with velocity v = (1/ħ)dE/dq. Their contribution to the flow is

v dq/(2π) = dE/(2πħ) = dE/h.

The velocity has cancelled against the density of states. With two spins and transmission probability 𝒯(E), the net number of electrons passing from hot to cold per unit time is

J = (2/h) ∫ 𝒯(E) [f_hot(E) − f_cold(E)] dE.

Each f is a Fermi function, f = 1/(eˣ + 1) with x = (E − μ)/(kT). Its changes with μ and T are

∂f/∂μ = −∂f/∂E,
∂f/∂T = [(E − μ)/T] (−∂f/∂E).

For small differences this gives

J = (2/h) ∫ 𝒯 (−∂f/∂E) [Δμ + (E − μ)ΔT/T] dE.

Now write everything in terms of x. Since dE = kT dx, the product (−∂f/∂E)dE becomes g(x)dx, where

g(x) = −df/dx = eˣ/(eˣ + 1)² = 1/[4 cosh²(x/2)].

With the definitions

L₀ = ∫ 𝒯 g dx, L₁ = ∫ 𝒯 x g dx,

the flow is

J = (2/h)(L₀ Δμ + L₁ kΔT).

Setting J = 0 gives Δμ = −kΔT L₁/L₀, and therefore

S = −(k/e) L₁/L₀.

The spin factor 2 has dropped out. So would any other energy-independent factor in 𝒯.

For the ideal filament 𝒯 = 1 at x > 0 and 𝒯 = 0 at x < 0. The first integral is

L₀ = ∫₀^∞ (−df/dx) dx = f(0) − f(∞) = 1/2.

The second is done by parts:

L₁ = ∫₀^∞ x(−df/dx) dx = [−x f]₀^∞ + ∫₀^∞ f dx.

The boundary term vanishes at both ends. In the remaining integral multiply numerator and denominator by e^(−x):

L₁ = ∫₀^∞ e^(−x)/(1 + e^(−x)) dx = [−ln(1 + e^(−x))]₀^∞ = ln 2.

The result is

S = −(k/e) · 2 ln 2 = −86.173 × 1.3863 µV/K = −119.46 µV/K.

The same L₀ fixes the conductance. The electric current is −eJ and Δμ = −eΔV, so at ΔT = 0

G = (2e²/h)L₀ = e²/h = 38.74 µS,

half the value of a fully open channel with two spins.

**Comparison of the estimate and the solution**

The estimate has the right sign and the right temperature dependence, but its magnitude is 28 % below the exact one. The ratio L₁/L₀ is the mean of x over the electrons that carry the linear response. Scaling set this mean to 1; it is 2 ln 2 = 1.386.

The difference comes from the Pauli principle. On x > 0 the normalized weight is

2g(x) = e^(−x) · 2/(1 + e^(−x))².

The factor e^(−x) alone is the Boltzmann weight, whose mean is 1. The second factor rises from 1/2 at x = 0 to 2 at large x. It suppresses the lowest energies, where the occupation is close to one half and responds less than a Boltzmann tail would, and so it moves the mean upward. At 4 K, where kT = 0.3447 meV, the mean energy above μ is 1.386 × 0.3447 = 0.478 meV. The thermopower is minus this energy divided by eT.

**When the chemical potential misses the threshold**

Let u = (μ − E₁)/(kT). The step now lies at x = −u, and the same integrations give

L₀ = f(−u) = 1/(1 + e^(−u)),
L₁ = [−x f]₋ᵤ^∞ + ∫₋ᵤ^∞ f dx = −u f(−u) + ln(1 + eᵘ).

Dividing L₁ by L₀,

S = −(k/e) [(1 + e^(−u)) ln(1 + eᵘ) − u].

At u = 0 the bracket is 2 ln 2. Its derivative there has three parts: −ln 2 from the factor e^(−u), 2 × 1/2 = 1 from the logarithm, and −1 from the last term. The sum is −ln 2. The magnitude of S therefore changes by about 60 µV/K for each kT of misalignment, to first order in u. The threshold is a point on a steep slope, not a maximum.

Two limits show what lies on either side. For u → +∞, ln(1 + eᵘ) ≈ u + e^(−u), and the bracket tends to (u + 1)e^(−u), which vanishes: the channel is open on both sides of μ, and the flows above and below cancel. For u → −∞, ln(1 + eᵘ) ≈ eᵘ, and the bracket tends to 1 + |u|. The carriers are then a Boltzmann gas with mean energy kT above the threshold, which itself lies |u|kT above μ. The factor 1 of the scaling estimate is thus the correct excess energy in the dilute limit.

**When electrons tunnel**

Suppose that the filament has a finite length and a smooth entrance and exit. Near its narrowest point, z = 0, let the first threshold vary as E₁ − ½mω_x²z². With z measured in units of √(ħ/(mω_x)) and η = (E − E₁)/(ħω_x), the wave equation is

ψ″ + (z² + 2η)ψ = 0.

Far to the right there is a transmitted wave alone,

ψ = B z^(iη − 1/2) e^(iz²/2).

Far to the left there are an incident and a reflected wave,

ψ = |z|^(−iη − 1/2) e^(−iz²/2) + A |z|^(iη − 1/2) e^(iz²/2).

The reflected wave has the same form as the transmitted one, and the two are connected by continuing z = |z|e^(iφ) from φ = 0 to φ = π at large |z|. The factor e^(iz²/2) decays for 0 < φ < π/2, so no other solution is hidden there. It is the larger of the two exponentials for π/2 < φ < π, so its coefficient is carried over correctly. The power acquires the factor e^(iπ(iη − 1/2)) = −i e^(−πη), and hence A = −i e^(−πη) B. Conservation of flux, |A|² + |B|² = 1, then gives

𝒯 = |B|² = 1/[1 + e^(−2πη)].

The step has acquired an energy width ħω_x/(2π). Electrons just below the threshold are partly transmitted, and electrons just above it are partly reflected. The two changes act on S in opposite directions, and "tunnelling" below stands for their combined effect. Let a = ħω_x/(2πkT), so that with μ = E₁ the transmission is 𝒯 = 1/(1 + e^(−x/a)). Since 𝒯(x) + 𝒯(−x) = 1 and g is even, L₀ is still 1/2. The difference between 𝒯 and the sharp step is −1/(e^(x/a) + 1) for x > 0 and the opposite at −x. Multiplied by x it is even, so

L₁ = ln 2 − 2∫₀^∞ x g(x)/(e^(x/a) + 1) dx.

For small a only small x contributes, where g ≈ 1/4. With y = x/a and

∫₀^∞ y/(e^y + 1) dy = 1 − 1/4 + 1/9 − … = π²/12,

found by expanding in powers of e^(−y), this becomes L₁ ≈ ln 2 − π²a²/24. Hence

S ≈ −(k/e)(2 ln 2 − π²a²/12), a ≪ 1.

For large a the transmission is nearly linear across the thermal window, 𝒯 ≈ 1/2 + x/(4a). The constant part gives nothing in L₁. The linear part needs ∫x²g dx over all x, which by parts is 4∫₀^∞ x f dx = π²/3. Thus L₁ ≈ π²/(12a) and

S ≈ −(k/e) π²/(6a), a ≫ 1.

Since a ∝ 1/T, this vanishes linearly with T. The constant thermopower of the ideal step therefore does not survive to zero temperature in a filament of finite length.

**When the second channel is within reach**

A sharp channel with threshold at x = d adds f(d) to L₀ and d f(d) + ln(1 + e^(−d)) to L₁, as the formulas above show with u = −d. For one distant channel these are approximately e^(−d) and (d + 1)e^(−d). Expanding L₁/L₀ to first order in e^(−d),

S ≈ −(k/e) [2 ln 2 + 2(d + 1 − 2 ln 2)e^(−d)].

The second channel raises the magnitude, because its carriers have more energy than the mean. A useful range of temperature needs both ħω_x/(2π) ≪ kT and kT ≪ E₂ − E₁.

**A GaAs constriction at 4 K**

A constriction defined by gates in a GaAs electron layer is a candidate for the ideal model because the mean free path of the layer can be much longer than the constriction. Near threshold this alone is not sufficient, as the backscattering estimate below shows. The rough inputs are an effective mass of 0.067 electron masses, a channel spacing ħω_y = 5 meV, ħω_x = 0.5 meV, a sheet density of 3 × 10¹¹ cm⁻² and a mobility of 10⁶ cm²/Vs. The first threshold falls by half a channel spacing at a distance ℓ from the centre given by ½mω_x²ℓ² = ½ħω_y. The constriction length 2ℓ is 302 nm.

For reservoirs at 4.2 K and 3.8 K the ideal linear result is 119.46 × 0.40 = 47.78 µV. Solving the full zero-current condition, with the two chemical potentials placed symmetrically about the threshold, gives 47.74 µV. With this placement the finite temperature difference matters by less than 0.1 %. If instead one reservoir stayed at the threshold, the mean of the two chemical potentials would miss it by 0.024 meV, or 0.07 kT, and by the slope found above the voltage would change by 3 to 4 %.

The other effects are sized one at a time, with the rest of the ideal model kept.

Tunnelling: the step width is 0.0796 meV, so a = 0.0796/0.3447 = 0.231. The small-a formula gives −86.17 × (1.3863 − 0.0439) = −115.7 µV/K; the full integral gives −116.0 µV/K, 2.9 % below the ideal magnitude.

Second channel: d = 5/0.3447 = 14.5, and S changes by about 0.001 µV/K.

Misalignment: with μ 0.1 meV above the threshold S is −102.9 µV/K, and with μ 0.1 meV below it S is −137.5 µV/K. An error of 2 % of the channel spacing thus moves the result by about 15 %.

Drift of μ: in a two-dimensional layer of fixed density, kT ln(1 + e^(μ/kT)) = E_F, with μ measured from the band bottom. Hence μ − E_F = kT ln(1 − e^(−E_F/kT)). With E_F = 10.72 meV this is about −10⁻¹⁴ meV. Electrostatic drift of the gates is a separate matter and enters as misalignment.

Backscattering: a weak scatterer of short range reflects with an amplitude proportional to 1/q, where q is the local wave number, hence with a probability proportional to 1/K, where K is the local kinetic energy. Take a mean free path λ = λ_F K/E_F, matched to the layer value λ_F ≈ 9000 nm at K = E_F, and add reflections without interference. Then

𝒯 = 1/(1 + R), R = ∫ dz/λ(z), K(z) = E − E₁ + ½mω_x²z²,

with z running from −ℓ to ℓ. At E − E₁ = kT this gives R = 0.47, although the constriction is thirty times shorter than λ_F: electrons near threshold are slow at the centre. The estimate for S is −138 µV/K. Within this incoherent estimate the magnitude grows because the slowest carriers are removed. The estimate treats K as a classical local energy and keeps the threshold sharp, although kT is smaller than ħω_x here. One can replace 1/K by its wave counterpart, the square of the local density averaged over the scattering states incident from the left and from the right, and add the resulting R to 1/𝒯 of the smooth step. The same scatterers then give about −126 µV/K, to be compared with −116 µV/K without them. Other plausible choices of the density and of the way R is combined with 𝒯 give between −123 and −137 µV/K. All of these ignore interference and the fact that the random potential also shifts and smears the threshold. With both included, at fixed μ, S scatters by about ±30 µV/K from one arrangement of scatterers to another around a mean close to the clean value, so not even the sign of the change is fixed. Matching a one-dimensional reflection length to a two-dimensional mobility is a guess as well, so these figures show a scale, not a correction to be applied.

Temperature drop in a lead: for constant scattering time the conductivity of the layer at energy E is proportional to E measured from the band bottom. Replacing 𝒯 by μ + kTx gives L₀ = μ and L₁ = π²kT/3, so S_lead ≈ −(π²/3)(k/e)(kT/E_F) = −9.1 µV/K. If a tenth of the temperature drop lay in such a lead, the total would be −(0.9 × 119.46 + 0.1 × 9.12) = −108.4 µV/K. In a real layer the scattering time depends on energy; if it grew in proportion to E, S_lead would double and this total would shift by about 1 µV/K. These figures count diffusion only and apply when the electrons alone are heated. If the lattice carries the temperature gradient along the lead, phonon drag in a GaAs layer at 4 K is typically larger than the diffusion term by an order of magnitude or more.

The temperature range is visible when tunnelling and higher channels, equally spaced, are both included with μ held at the first threshold. S is then −61 µV/K at 0.5 K, −89 at 1 K, −108 at 2 K, −116 at 4 K, −122 at 10 K and −143 at 20 K. Tunnelling lowers the magnitude at the cold end, and higher channels raise it at the warm end. Between 4 and 10 K the combined value passes through −119.5 µV/K because the two errors cancel there. The numerical output lists the separate contributions.

**Real filaments**

The chosen ħω_x belongs to a long, smooth constriction; a shorter one with the same channel spacing has a larger value, for instance 1 meV. For a single channel S depends on ħω_x and T through their ratio alone, so 1 meV at 4 K is equivalent to 0.5 meV at 2 K, and S becomes −108 µV/K. Interactions between the slow electrons at threshold and phonon drag in the leads are left out and not sized here.

For a filament in a resistive switch, the atomic arrangement sets the thresholds, and nothing in general places one at μ. If the filament is also about as long as it is wide, ħω_x is comparable to the channel spacing. Taking both as 1 eV for scale, at 300 K the step width is 0.16 eV against kT = 0.026 eV, so a ≈ 6. The large-a formula then gives a magnitude of only about 23 µV/K, even with perfect alignment. In such a short filament the gradual rise of the transmission, with tunnelling below the threshold and reflection above it, is enough to spoil the result of the sharp step, and the value −119 µV/K should not be expected.

Values computed for the example and the checks

```
k/e = 86.173 uV/K
L0 = 0.500000, L1 = 0.693147 (pure numbers)
L1/L0 = 1.386294 (pure number)
ideal thermopower S = -119.46 uV/K
S from zero current at 300 K = -119.46 uV/K
GaAs constriction, rough inputs:
temperature = 4.0 K, kT = 0.3447 meV
effective mass = 0.067 m_e
channel spacing = 5.0 meV
saddle energy hbar omega_x = 0.50 meV
sheet density = 3.0e+11 cm^-2
mobility = 1.0e+06 cm^2/Vs
Ideal filament:
mean carrier energy above mu = 0.4778 meV
conductance = 38.74 uS
temperature difference = 0.40 K
linear voltage magnitude = 47.78 uV
full zero-current voltage = 47.743 uV
Neglected effects at the example temperature:
constriction length = 302 nm
step width hbar omega_x/(2 pi) = 0.0796 meV
a = width/kT = 0.2309
S with tunnelling = -115.98 uV/K
tunnelling change of |S| = -2.91 %
spacing/kT = 14.51
higher-channel change of S = -1.2e-03 uV/K
S, mu 0.1 meV above = -102.85 uV/K
S, mu 0.1 meV below = -137.47 uV/K
lead Fermi energy = 10.72 meV
lead mu shift from 0 K = -1.1e-14 meV
lead mean free path = 9037 nm
length/free path at energy kT = 0.468
S with backscattering estimate = -137.6 uV/K
lead diffusion thermopower = -9.12 uV/K
T (K): S sharp one channel, tunnelling, sharp ladder, both (uV/K)
 0.5: -119.46, -61.37, -119.46, -61.37
 1.0: -119.46, -89.06, -119.46, -89.06
 2.0: -119.46, -107.86, -119.46, -107.86
 4.0: -119.46, -115.98, -119.46, -115.98
10.0: -119.46, -118.87, -122.27, -121.71
20.0: -119.46, -119.31, -142.78, -142.65
```
